\section*{Pressure and the Splitting of Sb4 in an Antimony Cracker}

\section{The problem}

An antimony source evaporates mainly Sb$_4$ molecules. They pass through a hotter tube, the cracker, where some of them split:
\begin{equation}
\mathrm{Sb_4}\rightleftharpoons 2\,\mathrm{Sb_2}.
\end{equation}
The gas in the tube is ideal, has temperature $T$ and total pressure $p$, and is in chemical equilibrium. Nothing condenses. Let $p_4$ and $p_2$ be the partial pressures of Sb$_4$ and Sb$_2$, and define
\begin{equation}
K=\frac{p_2^2}{p_4}. \label{K}
\end{equation}
This $K$ has the dimension of pressure. The dissociation degree $\alpha$ is the fraction of the original Sb$_4$ molecules that have split.

Find $\alpha$ as a function of $K$ and $p$. Decide what a lower cracker pressure does to the dimer fraction and to the dimer flow. Evaluate the answer for a cracker at 1200 K, and find where the advice to lower the pressure ceases to hold.

\section{A tempting solution}

Begin with Sb$_4$ at pressure $p$. A fraction $\alpha$ splits, and each split molecule gives two dimers, so
\begin{equation}
p_4=(1-\alpha)p,\qquad p_2=2\alpha p. \label{wrongp}
\end{equation}
Then
\begin{equation}
K=\frac{4\alpha^2p}{1-\alpha}
\quad\Longrightarrow\quad
4p\alpha^2+K\alpha-K=0, \label{wrongK}
\end{equation}
with the positive root
\begin{equation}
\alpha_{\rm wrong}=\frac{-K+\sqrt{K^2+16pK}}{8p}.
\end{equation}
This tends to one as $p\to0$. The cracker should therefore run at the lowest possible pressure, which will give the strongest dimer beam.

\section{Where it fails}

Add the two pressures in \eqref{wrongp}:
\begin{equation}
p_4+p_2=(1-\alpha)p+2\alpha p=(1+\alpha)p.
\end{equation}
The sum should be $p$. Splitting increases the number of molecules, and \eqref{wrongp} ignores this when it uses $p$ for the total pressure. Those expressions describe a different experiment: a sealed rigid vessel in which $p$ is the pressure the gas would have before any splitting.

The error is visible at low pressure. There $\alpha\approx1$, and \eqref{wrongK} gives $1-\alpha\approx4p/K$. The correct result below has half this unsplit fraction.

The last inference has two further faults. A larger dimer fraction is not a larger dimer flow, and at very low pressure the dimers themselves split into atoms. Both are treated after the main result.

\section{The dissociation degree}

Start from $N$ tetramers. After splitting,
\begin{equation}
N_4=N(1-\alpha),\qquad N_2=2N\alpha,\qquad N_4+N_2=N(1+\alpha).
\end{equation}
In an ideal mixture each partial pressure is the total pressure times the fraction of molecules of that kind:
\begin{equation}
p_4=\frac{1-\alpha}{1+\alpha}\,p,\qquad
p_2=\frac{2\alpha}{1+\alpha}\,p. \label{partials}
\end{equation}
These add to $p$. Insert them in \eqref{K}:
\begin{align}
K&=\frac{4\alpha^2p^2}{(1+\alpha)^2}\,
\frac{1+\alpha}{(1-\alpha)p}
=\frac{4p\alpha^2}{(1+\alpha)(1-\alpha)}
=\frac{4p\alpha^2}{1-\alpha^2}.
\end{align}
Multiply by $1-\alpha^2$ and collect the terms in $\alpha^2$:
\begin{equation}
K-K\alpha^2=4p\alpha^2
\quad\Longrightarrow\quad
K=(K+4p)\alpha^2.
\end{equation}
A fraction cannot be negative, so the positive root applies:
\begin{equation}
\boxed{\alpha=\sqrt{\frac{K}{K+4p}}}. \label{alpha}
\end{equation}

The dimers contain $2N_2=4N\alpha$ of the $4N$ atoms. Thus $\alpha$ is also the share of Sb atoms carried by dimers. It differs from the dimer share of molecules, $2\alpha/(1+\alpha)$.

\section{What lowering the pressure does}

At fixed temperature $K$ is fixed, as shown in the next section. From \eqref{alpha},
\begin{align}
\ln\alpha&=\tfrac12\ln K-\tfrac12\ln(K+4p),\\
\frac{d\ln\alpha}{d\ln p}&=-\frac{2p}{K+4p}
=-\frac{1-\alpha^2}{2}<0. \label{slope}
\end{align}
The last equality uses $1-\alpha^2=4p/(K+4p)$. Lower pressure therefore raises the dimer fraction.

The reason lies in the two powers of pressure in \eqref{K}. Suppose the pressure is halved before the composition can respond. Both partial pressures halve, so $p_2^2/p_4$ also halves and lies below $K$. More tetramers must split to restore it.

For $p\ll K$, expansion of \eqref{alpha} gives
\begin{equation}
\alpha=(1+4p/K)^{-1/2}\approx1-\frac{2p}{K}.
\end{equation}
For $p\gg K$, neglect $K$ beside $4p$:
\begin{equation}
\alpha\approx\frac12\sqrt{\frac Kp}.
\end{equation}
In this second regime a hundredfold drop in pressure gives a tenfold rise in $\alpha$. In the first, little remains to be gained.

The dimer pressure behaves differently. Take the logarithmic derivative of $p_2=2\alpha p/(1+\alpha)$:
\begin{align}
\frac{d\ln p_2}{d\ln p}
&=1+\left(1-\frac{\alpha}{1+\alpha}\right)\frac{d\ln\alpha}{d\ln p}\nonumber\\
&=1-\frac{1}{1+\alpha}\,\frac{(1-\alpha)(1+\alpha)}{2}
=\frac{1+\alpha}{2}>0. \label{p2slope}
\end{align}
Lower total pressure means lower dimer pressure. Through a fixed effusive hole at fixed temperature, the dimer flow falls although the beam becomes richer in dimers.

\section{The constant from molecular data}

Use atomic units, $\hbar=m_e=e=1$, and write $t=k_BT$ for the thermal energy. Let $z$ be the partition function of one molecule per unit volume, including its ground-state energy. For $N$ identical molecules, $Z=(zV)^N/N!$. With $\ln N!\approx N\ln N-N$ and $pV=Nt$, the chemical potential is
\begin{equation}
\mu=-t\frac{\partial\ln Z}{\partial N}
=-t\ln\frac{zV}{N}=t\ln\frac{p}{tz}.
\end{equation}
At fixed $T$ and $p$ the Gibbs energy is stationary. Splitting one tetramer changes it by $2\mu_2-\mu_4$, which must vanish:
\begin{equation}
2\ln\frac{p_2}{tz_2}=\ln\frac{p_4}{tz_4}
\quad\Longrightarrow\quad
K=\frac{p_2^2}{p_4}=t\,\frac{z_2^2}{z_4}.
\end{equation}
The right side depends on temperature only.

Let $m$ be the mass of an Sb atom. A molecule of mass $M$ has translational factor
\begin{equation}
\int\frac{d^3P}{(2\pi)^3}e^{-P^2/(2Mt)}
=\left(\frac{Mt}{2\pi}\right)^{3/2}.
\end{equation}
The rotational levels are close together compared with $t$, so their sums become integrals. For Sb$_2$, with bond length $r$, $I_2=mr^2/2$ and symmetry number 2,
\begin{equation}
q_{r2}=\frac12\int_0^\infty(2J+1)e^{-J(J+1)/(2I_2t)}dJ=I_2t.
\end{equation}
Take Sb$_4$ as a regular tetrahedron of edge $a$. Its atoms lie at distance $a\sqrt{3/8}$ from the centre. The three principal moments add to $2\cdot4m\cdot3a^2/8=3ma^2$, and symmetry makes them equal, so $I_4=ma^2$. Each level has weight $(2J+1)^2$, and 12 rotations map the tetrahedron onto itself. For large $J$,
\begin{equation}
q_{r4}=\frac1{12}\int_0^\infty4J^2e^{-J^2/(2I_4t)}dJ
=\frac{\sqrt\pi}{12}(2I_4t)^{3/2}.
\end{equation}

Harmonic vibrations with quanta $\omega_i$, counted from the zero-point level, give $v=\prod_i(1-e^{-\omega_i/t})^{-1}$. The ratio of translational factors is
\begin{equation}
\frac{(mt/\pi)^3}{(2mt/\pi)^{3/2}}=\left(\frac{mt}{2\pi}\right)^{3/2}.
\end{equation}
The ratio of rotational factors is
\begin{equation}
\frac{q_{r2}^2}{q_{r4}}
=\frac{12(mr^2t/2)^2}{\sqrt\pi(2ma^2t)^{3/2}}
=\frac{3(mt)^{1/2}r^4}{2^{3/2}\sqrt\pi\,a^3}.
\end{equation}
Multiplying these by $t$, the vibrational ratio and the Boltzmann factor gives
\begin{equation}
K=\frac{3m^2t^3r^4}{8\pi^2a^3}\,
\frac{v_2^2}{v_4}\,e^{-D/t}. \label{Kmol}
\end{equation}
Here $D$ is the energy needed to split Sb$_4$ into two Sb$_2$, between vibrational ground states. Both molecules are given a nondegenerate electronic ground state; excited electronic states are left out.

\section{A cracker at 1200 K}

The following inputs are rough typical values. The bond lengths are $r=2.3$ \AA\ and $a=2.9$ \AA. The vibrational quantum of Sb$_2$ is 0.033 eV. Those of Sb$_4$ are 0.030 eV once, 0.017 eV twice and 0.022 eV three times. The splitting energy is $D=2.7$ eV, and the atomic mass is 121.76 u.

At 1200 K, $t=0.1034$ eV, so the Boltzmann factor is $e^{-2.7/0.1034}\approx4.6\times10^{-12}$. Equation \eqref{Kmol} then gives
\begin{equation}
K=0.1227\ \text{Torr}=16.36\ \text{Pa}.
\end{equation}
The extra digits serve the arithmetic; the inputs do not fix $K$ this closely.

At $p=0.1$ Torr,
\begin{equation}
\alpha=\sqrt{\frac{0.1227}{0.1227+0.4}}\approx0.485.
\end{equation}
The tempting formula gives 0.421, and its partial pressures add to 0.142 Torr. At $p=0.01$ Torr the correct value is
\begin{equation}
\alpha=\sqrt{\frac{0.1227}{0.1227+0.04}}\approx0.868.
\end{equation}
At 1 Torr it is 0.17, and at 0.001 Torr it is 0.98.

Between 0.1 and 0.01 Torr the dimer pressure falls from 0.0653 to 0.0093 Torr. A fixed effusive hole at fixed temperature would pass seven times fewer dimers.

Temperature is the other control. At 0.01 Torr, $\alpha$ is 0.48 at 1100 K and 0.98 at 1300 K. These values leave out the splitting of dimers, which heating also promotes: with the atomic equilibrium treated below, single atoms hold about 8\% of the antimony at 1300 K. The energy $D$ is also the most delicate input: at 1200 K and 0.01 Torr, changing it to 2.6 or 2.8 eV gives $\alpha=0.94$ or 0.73. Lowering all Sb$_4$ quanta by 5\%, as a measure of softer vibrations, changes 0.87 to 0.84.

\section{From the gas to the beam}

For molecules of mass $M$ and number density $n=p/t$, the one-way flux through a small hole is
\begin{equation}
J=n\int_0^\infty v\sqrt{\frac{M}{2\pi t}}\,e^{-Mv^2/(2t)}dv
=n\sqrt{\frac{t}{2\pi M}}=\frac{p}{\sqrt{2\pi Mt}}. \label{flux}
\end{equation}
Dimers are lighter and leave faster. Apart from a common factor, the atom flows are $2p_2/\sqrt2=\sqrt2\,p_2$ in dimers and $4p_4/\sqrt4=2p_4$ in tetramers. With \eqref{partials}, the dimer share of atoms in the beam is
\begin{equation}
\beta=\frac{\sqrt2\,p_2}{\sqrt2\,p_2+2p_4}
=\frac{\sqrt2\,\alpha}{\sqrt2\,\alpha+1-\alpha}.
\end{equation}
At 0.01 Torr this is 0.90, compared with 0.87 in the gas.

The formula needs a collision-free hole. With a rough collision diameter $d=6$ \AA, the mean free path $t/(\sqrt2\,\pi d^2p)$ is 7.8 mm at 0.01 Torr and 0.78 mm at 0.1 Torr. Holes of several millimetres are therefore marginal at the first pressure and outside the effusive regime at the second.

\section{The lower limit set by atoms}

Dimers can split as well, $\mathrm{Sb_2}\rightleftharpoons2\,\mathrm{Sb}$, with $K_1=p_1^2/p_2$. The same argument gives $K_1=t\,z_1^2/z_2$. The atomic ground state is fourfold degenerate, so $z_1=4(mt/2\pi)^{3/2}$ on the energy scale of free atoms. With a rough dimer splitting energy of 3.1 eV, $K_1=2.4\times10^{-5}$ Torr at 1200 K.

Now $p_1=\sqrt{K_1p_2}$ and $p_4=p_2^2/K$. The share of all atoms held in dimers is
\begin{equation}
S=\frac{2p_2}{p_1+2p_2+4p_4}
=\left[1+\frac12\sqrt{\frac{K_1}{p_2}}+\frac{2p_2}{K}\right]^{-1}.
\end{equation}
The monomer term grows at low pressure and the tetramer term at high pressure. The bracket is smallest when its derivative vanishes:
\begin{equation}
-\frac{\sqrt{K_1}}{4p_2^{3/2}}+\frac2K=0
\quad\Longrightarrow\quad
p_2=\frac{K^{2/3}K_1^{1/3}}{4}. \label{best}
\end{equation}
It diverges at both ends and has this single stationary point, so the point is its minimum.

For the example, \eqref{best} gives $p_2=1.79\times10^{-3}$ Torr. Then $p_1=2.08\times10^{-4}$ Torr and $p_4=2.6\times10^{-5}$ Torr, for a total of $2.0\times10^{-3}$ Torr. Dimers hold 92\% of the atoms, monomers 5.4\% and tetramers 2.7\%. Below this pressure the dimer share falls. The rough inputs fix only its order of magnitude: lowering both splitting energies by 0.1 eV moves the best total pressure to about $5\times10^{-3}$ Torr, and raising both by 0.1 eV moves it to about $0.8\times10^{-3}$ Torr.

This is the optimum inside the gas. In a collision-free beam the atom flows are proportional to $p_1$, $\sqrt2\,p_2$ and $2p_4$. One must then minimize
\begin{equation}
\frac{1}{\sqrt2}\sqrt{\frac{K_1}{p_2}}+\frac{\sqrt2\,p_2}{K},
\end{equation}
which gives $p_2^{3/2}=K\sqrt{K_1}/4$. The best dimer pressure is larger by $2^{2/3}$, about $2.8\times10^{-3}$ Torr.

\section{The price of a low pressure}

Suppose that a grower needs a given flow of atoms. Take $4\times10^{17}$ atoms/s. A thin hole emits with a cosine distribution, so the flux on its axis at distance $L$ is the flow divided by $\pi L^2$. At 20 cm this is $3.2\times10^{14}$ atoms/(cm$^2$\,s).

Hold this flow and the temperature fixed. Dividing the flow by the atom flux from \eqref{flux}, with the two-species equilibrium pressures, gives the hole area. The hole diameter is 1.9 mm at 0.1 Torr, 6.2 mm at 0.01 Torr and 19.8 mm at 0.001 Torr. The first hole is more than twice as wide as the mean free path at its pressure, so the collision-free formula gives only a rough size there. In a tube of 20 mm bore the last case is an open end, so the thin-hole formula no longer describes it.

A larger hole also shortens the stay in the tube. Let $A_w$ be the wall area and $A_h$ the hole area, and let molecules strike both at random with equal flux. Each strike finds the hole with probability $\epsilon=A_h/(A_h+A_w)$. The mean number of wall hits before escape is
\begin{equation}
\sum_{n=0}^\infty n\,\epsilon(1-\epsilon)^n
=\frac{1-\epsilon}{\epsilon}=\frac{A_w}{A_h}.
\end{equation}
If a tetramer splits with probability $s$ at each wall hit, and recombination is left out, the fraction escaping unsplit is
\begin{equation}
\sum_{n=0}^\infty\epsilon[(1-\epsilon)(1-s)]^n
=\frac{\epsilon}{\epsilon+s(1-\epsilon)}
=\frac{1}{1+sA_w/A_h}.
\end{equation}
The beam is close to wall equilibrium when this fraction is small compared with the equilibrium share of atoms that tetramers carry in the beam. If that share is itself small, $sA_w/A_h\gg1$ alone is not enough.

For a tube 100 mm long, counting the side wall only, $A_w=\pi(20)(100)\approx6283$ mm$^2$. At 0.01 Torr there are about 210 hits. An illustrative $s=0.1$ leaves $1/(1+21)\approx4.5\%$ unsplit by this one-way estimate. Recombination prevents so low a value: at two-species equilibrium tetramers carry 9.7\% of the atoms in the beam. Since 4.5\% is not small beside 9.7\%, equilibrium is approached but not fully reached. At 0.001 Torr the formal estimate is 20 hits and 33\% unsplit. An open tube fed at its far end is a different case, because the molecules must cross the whole length. If they fly freely, leave the walls diffusely and are sent back by the feed end, they make about 50 wall hits and 10\% remain unsplit. Such a tube cannot be at 0.001 Torr throughout, however. To carry the required flow, its feed end needs roughly 0.004 Torr. The mean free path there is just under 20 mm, about the same as the bore, so the free-flight figures are rough. Both estimates are far above the 1.1\% of atoms that tetramers would carry in the beam at two-species equilibrium at 0.001 Torr. Enlarging the exit can thus spoil the gain that the lower pressure promises.

\section{Comparison with a real cracker}

A temperature of 1200 K lies in the usual range for antimony crackers in molecular beam epitaxy. The pressures and dimensions here are round model values. A real tube has a pressure drop along it, and baffles may add wall area. If the pressure falls from 0.1 to 0.01 Torr along the tube, the local equilibrium $\alpha$ runs from 0.48 to 0.87; the beam composition then depends on where reactions cease. The splitting probability depends on the wall and is not predicted here. Lowering the pressure at fixed temperature is sound advice while tetramers are the main impurity, wall contact remains sufficient, and the required flow can still leave the tube.
